# Artificial displacement field from unequal interface dipoles in periodic Si/SiO2 superlattices: a program that tests the result

```python
"""
Result under test: in a periodic Si/SiO2 cell without free charge, two interface
potential steps that do not cancel produce the uniform displacement field
    D = eps0 * delta / (a/eps_s + b/eps_o + excess),   delta = step1 - step2.
a, b         : thicknesses of silicon and oxide
eps_s, eps_o : relative permittivities of silicon and oxide
step1, step2 : rise of potential from silicon to oxide at each interface, at D = 0
excess       : sum of the interface excesses of integral dz/eps (0 if sharp)
The microscopic test uses units with eps0 = 1 and sheet spacing = 1.
The worked example uses nm, V and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ndtr


def d_over_eps0(delta, a, eps_s, b, eps_o, excess=0.0):
    """Derived formula for D/eps0."""
    return delta / (a / eps_s + b / eps_o + excess)


# ---------- microscopic chain of polarizable Gaussian dipole sheets ----------
WIDTH = np.sqrt(0.125)              # standard deviation of one sheet
CHI_SI, CHI_OX, CHI_ODD = 12.65, 3.03, 6.0   # polarizabilities of the sheets
BARE_1, BARE_2 = 9.0, -2.0          # built-in dipoles at the two interfaces


def open_chain(chi, bare, d_field):
    """Finite chain in a given D, solved in real space; returns V(z)."""
    z = np.arange(len(chi)) + 0.5
    var = 2 * WIDTH**2
    gap = z[:, None] - z[None, :]
    overlap = np.exp(-gap**2 / (2 * var)) / np.sqrt(2 * np.pi * var)
    p = np.linalg.solve(np.eye(len(z)) + chi[:, None] * overlap,
                        chi * d_field + bare)
    return lambda x: -d_field * x + np.sum(p * ndtr((x - z) / WIDTH))


def periodic_chain(chi, bare, mean_field=0.0):
    """Periodic chain in Fourier space without k = 0; returns D and V(z)."""
    length = len(chi)
    z = np.arange(length) + 0.5
    k = 2 * np.pi * np.arange(1, int(30 * length / (2 * np.pi)) + 1) / length
    form = np.exp(-0.5 * (WIDTH * k)**2)
    c, s = np.cos(np.outer(z, k)), np.sin(np.outer(z, k))
    kernel = 2 / length * ((c * form**2) @ c.T + (s * form**2) @ s.T)
    p = np.linalg.solve(np.eye(length) + chi[:, None] * kernel,
                        chi * mean_field + bare)

    def potential(x):
        waves = np.sin(k[None, :] * (x - z[:, None])) @ (form / k)
        return -mean_field * x + 2 / length * np.sum(p * waves)
    return mean_field + p.sum() / length, potential


def bulk_permittivity(chi_value):
    v = open_chain(np.full(48, chi_value), np.zeros(48), 1.0)
    return 8.0 / (v(20.0) - v(28.0))


eps_s_mic, eps_o_mic = bulk_permittivity(CHI_SI), bulk_permittivity(CHI_OX)

# isolated interfaces: steps at D = 0 and excess lengths from the response to D
n = 24
chi_1 = np.r_[np.full(n, CHI_SI), np.full(n, CHI_OX)]
bare_1 = np.zeros(2 * n)
bare_1[n - 1] = BARE_1
chi_2 = np.r_[np.full(n, CHI_OX), np.full(n, CHI_SI)]
chi_2[n] = CHI_ODD
bare_2 = np.zeros(2 * n)
bare_2[n] = BARE_2


def rise_left_to_right(chi, bare, d_field):
    v = open_chain(chi, bare, d_field)
    return v(1.5 * n) - v(0.5 * n)


half_layers = 0.5 * n / eps_s_mic + 0.5 * n / eps_o_mic
step_1 = rise_left_to_right(chi_1, bare_1, 0.0)
step_2 = -rise_left_to_right(chi_2, bare_2, 0.0)
lam_1 = step_1 - rise_left_to_right(chi_1, bare_1, 1.0) - half_layers
lam_2 = -step_2 - rise_left_to_right(chi_2, bare_2, 1.0) - half_layers
delta_mic = step_1 - step_2
assert abs(delta_mic) > 0.05


def superlattice(n_si, n_ox, mean_field=0.0):
    chi = np.r_[np.full(n_si, CHI_SI), np.full(n_ox, CHI_OX)]
    chi[0] = CHI_ODD
    bare = np.zeros(n_si + n_ox)
    bare[n_si - 1], bare[0] = BARE_1, BARE_2
    return periodic_chain(chi, bare, mean_field)


sharp_error = {}
print("MICROSCOPIC TEST (eps0 = 1, sheet spacing = 1)")
print(f"emergent permittivities, Si-like and oxide-like: {eps_s_mic:.3f}, {eps_o_mic:.3f}")
print(f"isolated steps 1 and 2: {step_1:.5f}, {step_2:.5f}")
print(f"interface excess lengths 1 and 2: {lam_1:.5f}, {lam_2:.5f}")
for n_si, n_ox in [(20, 20), (40, 20), (20, 40), (40, 40)]:
    d_num, v = superlattice(n_si, n_ox)
    args = (delta_mic, n_si, eps_s_mic, n_ox, eps_o_mic)
    d_formula = d_over_eps0(*args, lam_1 + lam_2)
    mid_s, mid_o = n_si / 2, n_si + n_ox / 2
    field_s = (v(mid_s - 1) - v(mid_s + 1)) / 2
    field_o = (v(mid_o - 1) - v(mid_o + 1)) / 2
    assert abs(d_num / d_formula - 1) < 1e-5
    assert abs(field_s * eps_s_mic / d_num - 1) < 1e-4
    assert abs(field_o * eps_o_mic / d_num - 1) < 1e-4
    centre_rise = v(mid_o) - v(mid_s)
    expected_rise = (step_1 + step_2) / 2 + d_num * (lam_2 - lam_1) / 2
    assert abs(centre_rise - expected_rise) < 1e-5
    sharp_error[n_si, n_ox] = d_over_eps0(*args) / d_num - 1
    # a mean field of -delta/L must remove D and the field inside both layers
    d_zero, v0 = superlattice(n_si, n_ox, -delta_mic / (n_si + n_ox))
    assert abs(d_zero) < 1e-5 * abs(d_num)
    assert abs(v0(mid_s + 1) - v0(mid_s - 1)) < 1e-5 * abs(d_num)
    assert abs(v0(mid_o + 1) - v0(mid_o - 1)) < 1e-5 * abs(d_num)
    print(f"{n_si} + {n_ox} sheets: D computed {d_num:.6f}, formula {d_formula:.6f},"
          f" sharp-formula error {100 * sharp_error[n_si, n_ox]:.2f} %")
# the error of the sharp formula must halve when both layers are doubled
assert abs(sharp_error[40, 40] / sharp_error[20, 20] - 0.5) < 0.01

# ---------- worked example ----------
a, b = 2.0, 1.5                     # nm
eps_s, eps_o = 11.7, 3.9            # rough static values
vbo_1, vbo_2 = 4.5, 4.2             # eV, chosen valence-band offsets
gap_si, gap_ox = 1.12, 8.9          # eV, rough values
delta = vbo_1 - vbo_2               # V
d0 = d_over_eps0(delta, a, eps_s, b, eps_o)         # V/nm
field_s, field_o = d0 / eps_s, d0 / eps_o
drop_s, drop_o = field_s * a, field_o * b
d_si_unit = d0 * 1e9 * const.epsilon_0              # C/m2

# periodic finite-volume Poisson solution of the same cell
h = 0.01
n_s, n_o = round(a / h), round(b / h)
n_all = n_s + n_o


def poisson(eps_face):
    """Periodic cell; interface steps enter as dipoles on single faces."""
    step = np.zeros(n_all)
    step[n_s - 1], step[-1] = vbo_1, -vbo_2
    diff = np.roll(np.eye(n_all), 1, axis=1) - np.eye(n_all)
    weight = eps_face / h
    matrix = diff.T @ (weight[:, None] * diff)
    source = diff.T @ (weight * step)
    v = np.zeros(n_all)
    v[1:] = np.linalg.solve(matrix[1:, 1:], source[1:])
    flux = weight * (step - diff @ v)
    assert np.ptp(flux) < 1e-6 * abs(flux.mean())
    return flux.mean(), v


eps_sharp = np.r_[np.full(n_s, eps_s), np.full(n_o, eps_o)]
d_num, v = poisson(eps_sharp)
assert abs(d_num / d0 - 1) < 1e-7
centre_offset = v[n_s + n_o // 2] - v[n_s // 2]
assert abs(centre_offset - (vbo_1 + vbo_2) / 2) < 1e-7
gap_left = gap_si - drop_s
# the last silicon face carries the dipole, so the profile misses one grid step
assert abs(gap_si - np.ptp(v[:n_s]) - gap_left) < 2 * h * field_s

# graded interface: a layer of thickness t centred on each interface
t = 0.5
m = round(t / 2 / h)
graded = {}
for eps_t in (eps_o, 6.0, eps_s):
    profile = eps_sharp.copy()
    profile[n_s - m:n_s + m] = eps_t
    profile[:m] = eps_t
    profile[-m:] = eps_t
    excess = 2 * (t / eps_t - t / (2 * eps_s) - t / (2 * eps_o))
    graded[eps_t] = d_over_eps0(delta, a, eps_s, b, eps_o, excess)
    assert abs(poisson(profile)[0] / graded[eps_t] - 1) < 1e-7

# both layers doubled
d_double = d_over_eps0(delta, 2 * a, eps_s, 2 * b, eps_o)
drop_o_double = d_double / eps_o * 2 * b
assert abs(drop_o_double - drop_o) < 1e-12

# difference of steps at which the bulk silicon band edges at opposite ends of the layer meet
delta_close = gap_si * (a / eps_s + b / eps_o) / (a / eps_s)
drop_at_close = d_over_eps0(delta_close, a, eps_s, b, eps_o) / eps_s * a
assert abs(drop_at_close - gap_si) < 1e-12

# sizes of neglected effects
eps_o_frozen, eps_s_thin = 2.2, 9.0                 # rough values
d_frozen = d_over_eps0(delta, a, eps_s, b, eps_o_frozen)
d_thin = d_over_eps0(delta, a, eps_s_thin, b, eps_o)
temperature = 300.0
kt = const.k * temperature / const.e                # eV
n_c, n_v = 2.8e19, 2.7e19                           # cm-3, rough band densities
carriers = np.sqrt(n_c * n_v) * np.exp(-gap_left / (2 * kt)) * a * 1e-7
bound = d_si_unit / const.e * 1e-4                  # elementary charges per cm2
mass_e, mass_h, mass_ox = 0.92, 0.28, 0.5           # rough, along [001]; oxide


def wall_energy(mass):
    """Ground level of a hard-wall well of width a, in eV."""
    return (const.hbar * np.pi / (a * 1e-9))**2 / (2 * mass * const.m_e) / const.e


barrier = gap_ox - gap_si - vbo_1
kappa = np.sqrt(2 * mass_ox * const.m_e * barrier * const.e) / const.hbar * 1e-9
transmission = np.exp(-2 * kappa * b)
break_ox, break_si = 10.0, 0.3                      # MV/cm, rough values

print("WORKED EXAMPLE")
print(f"thickness of Si and SiO2: {a:.1f}, {b:.1f} nm")
print(f"static permittivity of Si and SiO2 (rough): {eps_s}, {eps_o}")
print(f"chosen valence-band offsets 1 and 2: {vbo_1:.2f}, {vbo_2:.2f} eV")
print(f"step difference delta: {delta:.3f} V")
print(f"a/eps_s, b/eps_o, sum: {a/eps_s:.4f}, {b/eps_o:.4f}, {a/eps_s + b/eps_o:.4f} nm")
print(f"D/eps0: {10 * d0:.3f} MV/cm")
print(f"D: {100 * d_si_unit:.4f} uC/cm2")
print(f"D/e: {bound:.3e} elementary charges per cm2")
print(f"field in Si and in SiO2: {10 * field_s:.4f}, {10 * field_o:.4f} MV/cm")
print(f"voltage drop in Si and in SiO2: {drop_s:.4f}, {drop_o:.4f} V")
print(f"Poisson solution, D/eps0: {10 * d_num:.3f} MV/cm")
print(f"Poisson solution, centre-to-centre offset: {centre_offset:.4f} eV")
print(f"misreading of each interface, in size: {delta / 2:.3f} eV")
print(f"mean field that makes D zero: {-10 * delta / (a + b):.4f} MV/cm")
print(f"both layers doubled: D/eps0 {10 * d_double:.3f} MV/cm, SiO2 drop {drop_o_double:.4f} V")
print(f"Si gap (rough) and end-to-end separation of the tilted bulk band edges: {gap_si:.2f}, {gap_left:.3f} eV")
print(f"delta at which the bulk Si band edges at opposite ends meet, without confinement: {delta_close:.2f} V")
print("NEGLECTED EFFECTS")
print(f"frozen oxide ions (permittivity {eps_o_frozen}): D/eps0 {10 * d_frozen:.3f} MV/cm,"
      f" change {100 * (d_frozen / d0 - 1):.1f} %")
for eps_t, value in graded.items():
    print(f"{t} nm transition layers of permittivity {eps_t}: change of D"
          f" {100 * (value / d0 - 1):.1f} %")
print(f"thin-film Si permittivity {eps_s_thin}: change of D {100 * (d_thin / d0 - 1):.1f} %")
print(f"hard-wall confinement, electron (mass {mass_e}) and hole (mass {mass_h}):"
      f" {wall_energy(mass_e):.3f}, {wall_energy(mass_h):.3f} eV")
print(f"upper estimate of thermal carriers in the Si layer, without confinement, at {temperature:.0f} K: {carriers:.1e} per cm2")
print(f"this upper estimate relative to D/e: {carriers / bound:.1e}")
print(f"oxide barrier for electrons: {barrier:.2f} eV (oxide gap {gap_ox} eV, rough)")
print(f"tunnelling factor through a flat oxide barrier (mass {mass_ox}): {transmission:.1e}")
print(f"SiO2 field / rough thick-film breakdown field of {break_ox:.0f} MV/cm: {10 * field_o / break_ox:.2f}")
print(f"Si field / rough bulk breakdown field of {break_si} MV/cm: {10 * field_s / break_si:.2f}")
print("every check passed")
```

Printed output:

```
MICROSCOPIC TEST (eps0 = 1, sheet spacing = 1)
emergent permittivities, Si-like and oxide-like: 11.703, 3.903
isolated steps 1 and 2: 0.66757, 0.28363
interface excess lengths 1 and 2: -0.00395, 0.06600
20 + 20 sheets: D computed 0.055685, formula 0.055685, sharp-formula error 0.91 %
40 + 20 sheets: D computed 0.044624, formula 0.044624, sharp-formula error 0.73 %
20 + 40 sheets: D computed 0.031945, formula 0.031945, sharp-formula error 0.52 %
40 + 40 sheets: D computed 0.027968, formula 0.027968, sharp-formula error 0.45 %
WORKED EXAMPLE
thickness of Si and SiO2: 2.0, 1.5 nm
static permittivity of Si and SiO2 (rough): 11.7, 3.9
chosen valence-band offsets 1 and 2: 4.50, 4.20 eV
step difference delta: 0.300 V
a/eps_s, b/eps_o, sum: 0.1709, 0.3846, 0.5556 nm
D/eps0: 5.400 MV/cm
D: 0.4781 uC/cm2
D/e: 2.984e+12 elementary charges per cm2
field in Si and in SiO2: 0.4615, 1.3846 MV/cm
voltage drop in Si and in SiO2: 0.0923, 0.2077 V
Poisson solution, D/eps0: 5.400 MV/cm
Poisson solution, centre-to-centre offset: 4.3500 eV
misreading of each interface, in size: 0.150 eV
mean field that makes D zero: -0.8571 MV/cm
both layers doubled: D/eps0 2.700 MV/cm, SiO2 drop 0.2077 V
Si gap (rough) and end-to-end separation of the tilted bulk band edges: 1.12, 1.028 eV
delta at which the bulk Si band edges at opposite ends meet, without confinement: 3.64 V
NEGLECTED EFFECTS
frozen oxide ions (permittivity 2.2): D/eps0 3.518 MV/cm, change -34.9 %
0.5 nm transition layers of permittivity 3.9: change of D -13.3 %
0.5 nm transition layers of permittivity 6.0: change of D 0.8 %
0.5 nm transition layers of permittivity 11.7: change of D 18.2 %
thin-film Si permittivity 9.0: change of D -8.5 %
hard-wall confinement, electron (mass 0.92) and hole (mass 0.28): 0.102, 0.336 eV
upper estimate of thermal carriers in the Si layer, without confinement, at 300 K: 1.3e+04 per cm2
this upper estimate relative to D/e: 4.3e-09
oxide barrier for electrons: 3.28 eV (oxide gap 8.9 eV, rough)
tunnelling factor through a flat oxide barrier (mass 0.5): 2.8e-09
SiO2 field / rough thick-film breakdown field of 10 MV/cm: 0.14
Si field / rough bulk breakdown field of 0.3 MV/cm: 1.54
every check passed
```
